# Landau Levels with the Guiding Centre on a Hard Wall

## Question

Electrons of charge \(-e\) (with \(e>0\)) and constant effective mass \(m\) move in the half plane \(x>0\). A magnetic field \(B>0\) points along \(+z\), and an impenetrable wall stands at \(x=0\). Spin, disorder, interactions and every other potential are left out until part (g). Use the gauge \(\mathbf A=(0,Bx,0)\), the cyclotron frequency \(\omega_c=eB/m\) and the magnetic length \(l=\sqrt{\hbar/eB}\).

**(a)** Reduce the problem to one dimension. Identify the guiding-centre coordinate \(X\) and state the boundary conditions.

**(b)** The guiding centre lies on the wall, \(X=0\). Find all the energies and the normalized states, and show that no level has been missed.

**(c)** Find the condition that fixes the energies for arbitrary \(X\). Use it to obtain the levels at \(X=0\) a second time, without a symmetry argument.

**(d)** Relate the velocity along the wall to the slope of the wave function at the wall. Evaluate it for every level at \(X=0\) and compare highly excited levels with a classical skipping orbit.

**(e)** What happens to the levels when the guiding centre is far inside the sample, and when it is far behind the wall? For a Fermi energy \(\hbar\omega_c\) at zero temperature, is the lowest state with \(X=0\) occupied? What does the edge contribute to the conductance?

**(f)** Evaluate the results for a GaAs electron gas at 5 T, with \(m=0.067\) electron masses.

**(g)** Estimate the main effects that the model neglects, and say when the answer to (b) fails in a real device.

## Model answers

### (a) Reduction to one dimension

For charge \(-e\) the kinetic momentum is \(\mathbf p+e\mathbf A\), so

\[
H=\frac{p_x^2}{2m}+\frac{(p_y+eBx)^2}{2m}.
\]

\(H\) does not contain \(y\), so we may take \(\psi=e^{iky}f(x)\), which replaces \(p_y\) by \(\hbar k\). Then

\[
\hbar k+eBx=eB\left(x+\frac{\hbar k}{eB}\right)=eB\,(x-X),\qquad X=-\frac{\hbar k}{eB}=-kl^2 .
\]

Since \((eB)^2/2m=\tfrac12 m\omega_c^2\), the remaining equation is

\[
-\frac{\hbar^2}{2m}f''+\frac12 m\omega_c^2(x-X)^2f=Ef,\qquad x>0,
\]

with \(f(0)=0\) at the wall and \(f\to0\) as \(x\to\infty\).

\(X\) is the centre of the parabola and is set by \(k\). It is not the mean position of the electron, so it may lie on the wall or behind it.

With \(\xi=x/l\), \(\varepsilon=E/\hbar\omega_c\) and \(m\omega_c l^2=\hbar\), division by \(\hbar\omega_c\) gives

\[
-\frac12\frac{d^2f}{d\xi^2}+\frac12\left(\xi-\frac Xl\right)^2f=\varepsilon f .
\]

### (b) Guiding centre on the wall

For \(X=0\) the potential is \(\tfrac12\xi^2\), which is symmetric about the wall. Take any solution \(f\) on the half line and extend it as an odd function:

\[
F(\xi)=\begin{cases} f(\xi), & \xi\ge0,\\ -f(-\xi), & \xi<0.\end{cases}
\]

\(F\) is continuous at the origin because \(f(0)=0\). For \(\xi<0\) its derivative is \(F'(\xi)=f'(-\xi)\), which tends to \(f'(0)\), so the slope is continuous too. The second derivative causes no difficulty: the equation gives \(f''(0)=-2\varepsilon f(0)=0\). For \(\xi<0\) both \(F''\) and \(F\) are the negatives of their mirror values, while \(\xi^2\) is unchanged, so \(F\) obeys the same equation there.

\(F\) is therefore a normalizable eigenfunction of the ordinary oscillator on the full line. It must be one of the states \(\phi_N\), with \(\varepsilon=N+\tfrac12\) and parity \((-1)^N\). As \(F\) is odd, \(N\) is odd.

Conversely, every odd \(\phi_N\) vanishes at \(\xi=0\), so its right half is an allowed state. An even \(\phi_N\) is not allowed. It has \(\phi_N'(0)=0\), and if \(\phi_N(0)\) were zero as well, the second-order equation would make \(\phi_N\) vanish everywhere.

The allowed states thus correspond one to one to \(N=2n+1\):

\[
\boxed{E_n=\hbar\omega_c\left(2n+\tfrac32\right),\qquad n=0,1,2,\dots}
\]

Half of the norm of \(\phi_{2n+1}\) lies in \(\xi>0\), so the state normalized on the half line, with respect to \(\xi\), is \(f_n=\sqrt2\,\phi_{2n+1}\). For the lowest level,

\[
f_0(\xi)=\frac{2}{\pi^{1/4}}\,\xi\,e^{-\xi^2/2}.
\]

The index \(n\) numbers the levels beside the wall. Their spacing is \(2\hbar\omega_c\), because every second oscillator level has been removed.

A direct diagonalization on a grid, which imposes \(f(0)=0\) and uses no parity argument, gives 1.50000, 3.49998, 5.49995 and 7.49991 in units of \(\hbar\omega_c\), with no other level below 8.5. On the full line, the oscillator states of order 0 and 2 have magnitudes 0.7511 and 0.5311 at the position of the wall (in units of \(l^{-1/2}\)), while those of order 1 and 3 vanish there.

### (c) Arbitrary guiding centre

Put \(z=\sqrt2(\xi-X/l)\) and \(\varepsilon=\nu+\tfrac12\). Then \(d^2/d\xi^2=2\,d^2/dz^2\) and \(\tfrac12(\xi-X/l)^2=z^2/4\), so

\[
\frac{d^2f}{dz^2}+\left(\nu+\frac12-\frac{z^2}{4}\right)f=0 .
\]

The solution that decays as \(z\to+\infty\) is the parabolic cylinder function \(D_\nu(z)\). At the wall \(z=-\sqrt2X/l\), and the levels follow from

\[
D_\nu\!\left(-\sqrt2\,X/l\right)=0 .
\]

To find \(D_\nu(0)\), write \(f=e^{-z^2/4}g\). Differentiating twice gives \(f''=e^{-z^2/4}\left(g''-zg'-\tfrac12g+\tfrac14z^2g\right)\), hence

\[
g''-zg'+\nu g=0 .
\]

For \(\nu<0\) a solution is

\[
g(z)=\frac1{\Gamma(-\nu)}\int_0^\infty t^{-\nu-1}e^{-t^2/2-zt}\,dt .
\]

Inserting it produces the factor \(t^2+zt+\nu\) under the integral, and

\[
t^{-\nu-1}(t^2+zt+\nu)\,e^{-t^2/2-zt}=-\frac{d}{dt}\left[t^{-\nu}e^{-t^2/2-zt}\right].
\]

The bracket vanishes at both limits, so the equation holds. For large positive \(z\) small \(t\) dominates and \(g\to z^\nu\), which is the standard normalization of \(D_\nu\).

At \(z=0\) the substitution \(u=t^2/2\) gives

\[
D_\nu(0)=\frac{2^{-\nu/2-1}\,\Gamma(-\nu/2)}{\Gamma(-\nu)} .
\]

The duplication formula \(\Gamma(-\nu)=2^{-\nu-1}\,\Gamma(-\nu/2)\,\Gamma\!\left(\tfrac{1-\nu}2\right)/\sqrt\pi\) turns this into

\[
D_\nu(0)=\frac{2^{\nu/2}\sqrt\pi}{\Gamma\!\left(\frac{1-\nu}{2}\right)} .
\]

Both sides are analytic in \(\nu\), so the result continues to all \(\nu\). It vanishes where the gamma function has a pole, \((1-\nu)/2=-n\), which means \(\nu=2n+1\). Then \(\varepsilon=2n+\tfrac32\), as in (b).

For other positions \(\nu\) need not be an integer. At \(X=0.5\,l\) the lowest energy is \(1.0304\,\hbar\omega_c\), which is not an oscillator energy. The selection of odd states thus belongs to the symmetric position \(X=0\); it is not a general rule for electrons near a wall.

### (d) Velocity along the wall

The operator \(v_y=(p_y+eBx)/m\) has the mean value \(\omega_c\langle x-X\rangle\). The boundary condition does not depend on \(X\), so the Hellmann–Feynman theorem gives

\[
\frac{dE}{dX}=\left\langle\frac{\partial H}{\partial X}\right\rangle=-m\omega_c^2\langle x-X\rangle .
\]

With \(dX/dk=-l^2\) this agrees with the group velocity:

\[
v_y=\frac1\hbar\frac{dE}{dk}=-\frac{l^2}{\hbar}\frac{dE}{dX}=\omega_c\langle x-X\rangle .
\]

To bring in the wall, write \(V=\tfrac12m\omega_c^2(x-X)^2\), multiply the wave equation by the real function \(f'\), and collect derivatives:

\[
-\frac{\hbar^2}{4m}\frac{d}{dx}(f')^2+\frac{V-E}{2}\frac{d}{dx}f^2=0 .
\]

Integrate from 0 to \(\infty\). The first term gives \(+\hbar^2f'(0)^2/4m\). In the second, integration by parts leaves \(-\tfrac12\langle V'\rangle\), because \(f\) vanishes at both ends. Hence, with \(f\) normalized in \(x\),

\[
\langle V'\rangle=m\omega_c^2\langle x-X\rangle=\frac{\hbar^2}{2m}f'(0)^2,\qquad
\frac{dE}{dX}=-\frac{\hbar^2}{2m}f'(0)^2<0 .
\]

The inequality is strict, since \(f(0)=f'(0)=0\) would make \(f\) vanish everywhere. In the first relation, \(\langle V'\rangle\) is the magnitude of the mean force of the parabola towards its centre, and \(\hbar^2f'(0)^2/2m\) is the balancing push of the wall. Each state therefore moves along \(+y\).

In reduced units \(v_n/(l\omega_c)=\tfrac12(df_n/d\xi)^2_{\xi=0}\). At \(X=0\), \(f_n=\sqrt2\,\phi_N\) with \(N=2n+1\), so this equals \(\phi_N'(0)^2\). Use

\[
\phi_N=\frac{H_N(\xi)\,e^{-\xi^2/2}}{\sqrt{2^NN!\sqrt\pi}},\qquad H_N'=2NH_{N-1}.
\]

The generating function \(e^{2\xi t-t^2}=\sum_N H_N(\xi)\,t^N/N!\) at \(\xi=0\) gives \(H_{2n}(0)=(-1)^n(2n)!/n!\). Therefore

\[
\frac{v_n}{l\omega_c}=\frac{4(2n+1)^2[(2n)!]^2}{(n!)^2\,2^{2n+1}(2n+1)!\sqrt\pi}
=\frac{2\,(2n+1)!}{4^n(n!)^2\sqrt\pi}.
\]

The first three values are \(2/\sqrt\pi=1.1284\), \(3/\sqrt\pi=1.6926\) and \(15/(4\sqrt\pi)=2.1157\).

A classical electron with its centre on the wall runs through half circles of radius \(R\). It advances \(2R\) in a time \(\pi/\omega_c\), so its mean velocity is \(2R\omega_c/\pi\). From \(E=\tfrac12m\omega_c^2R^2\) we have \(R=l\sqrt{2\varepsilon}\), which tends to \(2l\sqrt n\) for large \(n\), so the classical velocity tends to \(4\sqrt n\,l\omega_c/\pi\). In the quantum formula, Stirling's result \((2n)!/[4^n(n!)^2]\to1/\sqrt{\pi n}\) gives \(2(2n)/(\pi\sqrt n)=4\sqrt n/\pi\), the same leading term.

### (e) Bulk limit, Fermi level and conductance

**Far inside the sample.** A half-line state continued by zero to \(x<0\) is an admissible trial function on the full line. The half-line problem therefore minimizes the energy over a smaller set of functions, and the min–max principle gives \(\varepsilon_n(X)\ge n+\tfrac12\). For \(X\gg l\), oscillator states cut off smoothly near the wall are good trial functions, and their energy cost vanishes as their tails at the wall vanish. Thus \(\varepsilon_n\to n+\tfrac12\). As the guiding centre moves from the wall into the sample, level \(n\) descends from \(2n+\tfrac32\) to \(n+\tfrac12\). The lowest level has \(\varepsilon=0.7342\), 0.5179 and 0.5002 at \(X/l=1\), 2 and 3.

**Far behind the wall.** For \(X<0\) the potential in the sample is nowhere less than \(\tfrac12(X/l)^2\hbar\omega_c\), so all energies grow without limit as \(X\to-\infty\). At \(X=-l\) the lowest level is already at \(3.0372\,\hbar\omega_c\).

**Occupation.** The lowest branch falls steadily from \(\tfrac32\hbar\omega_c\) at the wall towards \(\tfrac12\hbar\omega_c\) in the bulk, and it lies above \(\tfrac32\hbar\omega_c\) for \(X<0\). It therefore crosses \(E_F=\hbar\omega_c\) once. All higher branches have \(\varepsilon\ge\tfrac32\) and do not cross. The crossing solves \(D_{1/2}(-\sqrt2X_F/l)=0\), which gives \(X_F=0.5409\,l\). States of this branch with \(X<X_F\) are empty. The lowest state with \(X=0\) is thus a valid eigenstate, but it lies \(\tfrac12\hbar\omega_c\) above the Fermi energy and is unoccupied.

**Conductance.** Suppose an ideal contact fills this edge up to \(E_F+\delta\mu\). There are \(dk/2\pi\) states per unit length and spin, so the additional current has magnitude

\[
\delta I=e\int v_y\,\frac{dk}{2\pi}=\frac{e}{2\pi\hbar}\int dE=\frac eh\,\delta\mu .
\]

The velocity has cancelled. With \(\delta\mu=eU\) for a voltage \(U\), the edge contributes \(e^2/h\) per spin, provided that no electrons scatter to the opposite edge. The wall shapes the dispersion, but here the conductance depends only on the number of crossings. If another potential near the edge makes a branch cross \(E_F\) several times, and all these crossings are filled to the same level, those with opposite velocities cancel in pairs.

### (f) Numbers for GaAs at 5 T

The cyclotron frequency is \(\omega_c=eB/m=1.3126\times10^{13}\) rad/s, so \(\hbar\omega_c=8.639\) meV. The magnetic length is \(l=11.474\) nm. At \(X=0\),

\[
E_0=1.5\times8.639\ \text{meV}=12.96\ \text{meV},
\]

and the next two levels are \(3.5\times8.639=30.24\) meV and \(5.5\times8.639=47.5\) meV. The lowest bulk level is at 4.32 meV.

The velocity of the lowest state is

\[
v_0=1.1284\times(11.474\times10^{-9}\ \text m)\times(1.3126\times10^{13}\ \text s^{-1})=1.70\times10^5\ \text{m/s}.
\]

Its mean distance from the wall is \(v_0/\omega_c=1.1284\,l=12.95\) nm, although its guiding centre is on the wall.

The Fermi crossing of part (e) lies at \(X_F=0.5409\,l=6.2\) nm. If the Zeeman splitting is ignored, one filled bulk level with two spins needs a density \(2eB/h=2.42\times10^{11}\ \text{cm}^{-2}\).

### (g) What the model leaves out

The numbers below refer to the lowest state at \(X=0\). The material parameters are rough typical values; the edge field and the lifetime ratio are assumptions.

**Finite wall.** Let the wall be 0.30 eV high, with the same mass inside it. The wave function then decays in the wall over \(\delta=\hbar/\sqrt{2m(V_0-E)}=1.41\) nm. At the interface \(f(0)=\delta f'(0)\), so its linear continuation vanishes at \(x=-\delta\), as if the hard wall had moved back by \(\delta\). To first order,

\[
\Delta E\approx\delta\,\frac{dE}{dX}=-1.1284\,\frac{\delta}{l}\,\hbar\omega_c=-1.20\ \text{meV}.
\]

Matching the solutions on the two sides, with the parabola kept in both, gives \(-1.13\) meV, about 9% of \(E_0\). The mass in an AlGaAs barrier is larger than in GaAs; with 0.092 electron masses there, and \(f'/m\) continuous at the interface, the shift becomes \(-1.31\) meV. That mass belongs to an alloy with about 30% Al, whose conduction-band offset is nearer 0.24 eV; with this lower wall the shift is \(-1.45\) meV, about 11% of \(E_0\).

**Residual edge field.** Add a potential energy \(eFx\) with \(F=1\) kV/cm, or 0.1 mV/nm. First-order theory gives \(eF\langle x\rangle=0.1\times12.95\approx1.3\) meV, and the full solution gives 1.28 meV. With \(a=eFl/\hbar\omega_c\),

\[
\tfrac12\xi^2+a\xi=\tfrac12(\xi+a)^2-\tfrac12a^2 ,
\]

so at \(X=0\) the field moves the centre of the parabola off the wall. The symmetry used in (b) is lost there, and the levels are no longer those of odd oscillator states. They reappear at \(X=al\), where the total parabola is again centred on the wall, but raised by \(\tfrac12a^2\hbar\omega_c\). The value 1 kV/cm is only illustrative. At the density \(n_s\) of part (f), with relative permittivity \(\epsilon_r=12.9\), the charge of the electron gas itself sets a field scale \(en_s/2\pi\epsilon_r\epsilon_0=5.4\) kV/cm, so at a real edge the field, and the shift it causes, can be several times larger.

**Smaller energies.** A two-band estimate of nonparabolicity, \(E'(1+E'/E_g)=E_0\) with \(E_g=1.52\) eV, lowers the level by 0.11 meV if motion along \(z\) is ignored. Confinement along \(z\) makes the effect larger: with a kinetic energy of 20 meV in that direction, the same estimate lowers the level by 0.43 meV relative to the bottom of the subband. The Zeeman splitting for \(g=-0.44\) is 0.13 meV, and \(k_BT\) at 1.5 K is also 0.13 meV. A mobility of \(10^6\ \text{cm}^2/\text{Vs}\), with a quantum lifetime assumed ten times shorter than the transport lifetime, gives a zero-field broadening \(\hbar/2\tau_q\) of 0.09 meV. At 5 T, where \(\omega_c\tau_q=50\), bulk Landau levels are broader: the self-consistent Born estimate \(\hbar\sqrt{2\omega_c/\pi\tau_q}\), derived for short-range scatterers, gives about 1 meV.

**Interactions.** With relative permittivity 12.9, the Coulomb energy of two electrons a distance \(l\) apart is 9.7 meV, larger than \(\hbar\omega_c\). This is a scale, not a calculated shift. It shows that 12.96 meV is a one-electron result and not a prediction of a measured edge energy.

**Comparison with real edges.** The closest real case is a GaAs electron gas ended by an AlGaAs barrier grown on a cleaved face, where the wall is sharp on the scale of \(l\). The chosen mass, barrier and mobility are of ordinary size for such structures. Edges defined by gates or by etching are usually softer, with a potential \(U(x)\) that varies over lengths well above 11 nm. If \(U\) changes little across one orbit, first-order perturbation theory gives \(E\approx U(X)+(n+\tfrac12)\hbar\omega_c\). At a given \(X\) the levels then keep approximately the spacing \(\hbar\omega_c\) along the edge, instead of the spacing \(2\hbar\omega_c\) found in (b). For the low levels, the answer to (b) therefore requires a wall that is sharp compared with \(l\) and high enough to make the penetration depth \(\delta\) small compared with \(l\), a nearly flat potential beside it, and a one-electron description. A height well above the level energy is not enough for high accuracy, because \(\delta\) falls only as the inverse square root of \(V_0-E\): the 0.30 eV wall is 23 times as high as \(E_0\) and still shifts the level by about 9%. The numerical output below lists the main values used here; it does not include the estimates with a heavier barrier mass or with confinement along \(z\), the field scale of the electron gas, or the high-field broadening.

## Table of computed values

```
Guiding centre on the wall, energies in hbar*wc
n=0: formula 1.5, grid 1.50000, cylinder 1.50000000
n=1: formula 3.5, grid 3.49998, cylinder 3.50000000
n=2: formula 5.5, grid 5.49995, cylinder 5.50000000
n=3: formula 7.5, grid 7.49991, cylinder 7.50000000
Full-line oscillator states at the wall, |phi|*sqrt(l):
  order 0: 0.7511
  order 1: 0.0000
  order 2: 0.5311
  order 3: 0.0000
Lowest level against guiding centre:
  X/l = -1.0: E = 3.0372 hbar*wc
  X/l =  0.0: E = 1.5000 hbar*wc
  X/l =  0.5: E = 1.0304 hbar*wc
  X/l =  1.0: E = 0.7342 hbar*wc
  X/l =  2.0: E = 0.5179 hbar*wc
  X/l =  3.0: E = 0.5002 hbar*wc
Example inputs (rough GaAs values)
Field: 5.0 T; temperature: 1.5 K
Effective mass: 0.067 electron masses
Wall height: 0.30 eV; band gap: 1.52 eV
g factor: -0.44; relative permittivity: 12.9
Mobility: 1.0e+06 cm2/Vs
Assumed transport/quantum lifetime ratio: 10
Residual edge field: 1.0 kV/cm
Example results
Cyclotron frequency wc: 1.3126e+13 rad/s
Cyclotron energy hbar*wc: 8.639 meV
Magnetic length l: 11.474 nm
Lowest bulk level: 4.320 meV
n=0: E = 12.959 meV, speed factor 1.1284, v = 1.699e+05 m/s
n=1: E = 30.238 meV, speed factor 1.6926, v = 2.549e+05 m/s
n=2: E = 47.517 meV, speed factor 2.1157, v = 3.186e+05 m/s
Mean distance from wall, n=0: 12.95 nm
Density at filling factor 2: 2.418e+11 cm^-2
Fermi crossing at E=hbar*wc: X/l = 0.5409, X = 6.21 nm
Neglected effects for n=0, X=0
Penetration depth into wall: 1.41 nm
Finite-wall shift: -1.129 meV (first-order estimate -1.196 meV)
Edge-field shift: 1.278 meV
Nonparabolicity shift: -0.109 meV
Zeeman splitting: 0.127 meV
Thermal energy kT: 0.129 meV
Disorder broadening hbar/(2 tau_q): 0.086 meV
Coulomb energy at distance l: 9.73 meV
```
